# Core-level multiplets of a half-filled shell: the LS and jj limits

**Lecturer:** We remove one electron from a closed core shell $l$ of an ion whose valence shell $l'$ is half filled. The premises are these.

1. The valence shell has one electron in each of its $2l'+1$ orbitals, all spins parallel. It therefore has $L=0$ and $S=(2l'+1)/2$.
2. This parent state is frozen: it stays in its $^{2S+1}S$ term after the core electron has left. We keep the part of the Hamiltonian that acts within this term.
3. Electrons interact by the Coulomb force, and the core shell has a spin-orbit coupling $\zeta\sum_i \mathbf l_i\cdot\mathbf s_i$ with $\zeta>0$.
4. The ion is free: no ligand field, no charge transfer and no external magnetic field.

Angular momenta are in units of $\hbar$. Energies are final-state energies. All lines start from one initial energy, so at a fixed photon energy a higher final-state energy means a higher binding energy.

## One exchange constant

**Student:** A core hole in a p shell has an orbital moment. Why should its interaction with the valence shell reduce to a product of two spins?

**Lecturer:** Count the terms. A core shell with one electron missing has orbital momentum $l$ and spin $s=\tfrac12$. The parent has $L=0$, so the total orbital momentum is $l$ and nothing else. The total spin is $S'=S+\tfrac12$ or $S'=S-\tfrac12$, each occurring once.

The Coulomb energy is unchanged by a rotation of all orbital coordinates and, separately, by a rotation of all spins. Within our space it can therefore depend on $S'$ alone. That leaves two energies. The operator $\mathbf s\cdot\mathbf S$ also has two eigenvalues, one for each $S'$, and a linear function can match any two values:

$$H_C=E_0-2K\,\mathbf s\cdot\mathbf S .$$

**Student:** Is $\mathbf s$ the spin of the hole? Then I would expect the opposite sign, because the missing electron had the opposite spin.

**Lecturer:** Here $\mathbf s$ is the total spin of the electrons that remain in the core shell. Remove a spin-down electron and the rest has $s_z=+\tfrac12$. With this convention the sign of $K$ follows from a comparison of two determinants.

Put the parent in $M_S=S$, so that every valence orbital holds a spin-up electron. Take a core orbital $m$ and remove from it

- the spin-down electron, which leaves $s_z=+\tfrac12$, or
- the spin-up electron, which leaves $s_z=-\tfrac12$.

Both results are single determinants. Their energies share the one-electron terms, the repulsion within the valence shell and the direct core-valence repulsion, since these depend on the occupied orbitals and not on the core spins. The energy within the core shell is also shared, because the two core configurations differ by a reversal of all core spins. What differs is the exchange energy between core and valence electrons, which exists for parallel spins.

Let $X_{mm'}$ be the exchange integral between core orbital $m$ and valence orbital $m'$. Each spin-up core electron contributes $-\sum_{m'}X_{mm'}$.

**Student:** That sum could depend on $m$.

**Lecturer:** We compute it. Expand the Coulomb interaction in multipoles:

$$\frac{e^2}{4\pi\varepsilon_0 r_{12}}=\frac{e^2}{4\pi\varepsilon_0}\sum_{k}\frac{r_<^k}{r_>^{k+1}}\,\frac{4\pi}{2k+1}\sum_q Y_{kq}^*(1)\,Y_{kq}(2).$$

With real, normalised radial functions $R_l$ and $R_{l'}$, the radial part of the exchange integral is

$$G^k=\frac{e^2}{4\pi\varepsilon_0}\iint R_l(r_1)R_{l'}(r_1)\,\frac{r_<^k}{r_>^{k+1}}\,R_l(r_2)R_{l'}(r_2)\,r_1^2r_2^2\,dr_1dr_2 .$$

The two angular integrals are complex conjugates of each other, so their product is a squared modulus:

$$X_{mm'}=\sum_k G^k\,\frac{4\pi}{2k+1}\sum_q\left|\int Y_{lm}^*\,Y_{kq}\,Y_{l'm'}\,d\Omega\right|^2 .$$

The integral over three spherical harmonics is a product of two 3j symbols, which gives

$$X_{mm'}=\sum_k G^k(2l+1)(2l'+1)\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2\sum_q\begin{pmatrix}l&k&l'\\-m&q&m'\end{pmatrix}^2 .$$

Now sum over $m'$. By the orthogonality of the 3j symbols, the sum of the last square over $q$ and $m'$ is $1/(2l+1)$ for every $m$. Hence

$$\sum_{m'}X_{mm'}=(2l'+1)\sum_k\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2G^k .$$

The dependence on $m$ has gone, as the rotation argument requires.

**Student:** And how does this fix $K$?

**Lecturer:** Write $\kappa$ for the sum over $k$ on the right. Since $2l'+1=2S$, each spin-up core electron has the exchange energy $-2S\kappa$. There are $2l+1$ such electrons when a spin-down electron is missing, and $2l$ when a spin-up electron is missing. So

$$E(s_z=+\tfrac12)-E(s_z=-\tfrac12)=-2S\kappa .$$

In the same two states, $-2K\mathbf s\cdot\mathbf S$ has the expectation values $-KS$ and $+KS$. Their difference is $-2KS$, so $K=\kappa$:

$$\boxed{K=\sum_k\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2G^k}$$

For a p core and a d valence shell, the triangle rule and parity leave $k=1$ and $k=3$. The squared 3j symbols are $2/15$ and $3/35$, which gives

$$K=\frac{2}{15}G^1+\frac{3}{35}G^3 .$$

## The LS limit

**Student:** Then the multiplet without spin-orbit coupling should be two lines.

**Lecturer:** Yes. Set $\zeta=0$ and use

$$2\,\mathbf s\cdot\mathbf S=S'(S'+1)-S(S+1)-\tfrac34 .$$

For $S'=S+\tfrac12$ the right side is $S$. For $S'=S-\tfrac12$ it is $-(S+1)$. The energies relative to $E_0$ are

$$E(S+\tfrac12)=-KS,\qquad E(S-\tfrac12)=K(S+1),$$

and their separation is

$$\boxed{\Delta_{LS}=(2S+1)K .}$$

For $K>0$ the high-spin term has the lower binding energy.

## The jj limit

**Lecturer:** Now let the spin-orbit coupling be large compared with $K$. A full core shell has zero spin-orbit energy. An electron in level $j$ has the energy

$$\varepsilon_j=\frac{\zeta}{2}\left[j(j+1)-l(l+1)-\tfrac34\right],$$

so removing it leaves a core shell with angular momentum $j$ and energy $-\varepsilon_j$. In terms of the total $\mathbf l$ and $\mathbf s$ of the core shell, the spin-orbit operator is therefore $-\zeta\,\mathbf l\cdot\mathbf s$. For $l\ge1$ the two levels are

$$-\varepsilon_{l+1/2}=-\frac{\zeta l}{2},\qquad -\varepsilon_{l-1/2}=\frac{\zeta(l+1)}{2},$$

and they lie $(2l+1)\zeta/2$ apart, with $j=l+\tfrac12$ at the lower binding energy.

**Student:** The exchange operator contains $\mathbf s$, but $\mathbf s$ is no longer conserved.

**Lecturer:** To first order in $K$ we need $\mathbf s$ within one level $j$. There the projection theorem replaces it by a multiple of $\mathbf j$:

$$\mathbf s\to g_j\,\mathbf j,\qquad g_j=\frac{\langle\mathbf s\cdot\mathbf j\rangle}{j(j+1)}=\frac{j(j+1)+\tfrac34-l(l+1)}{2j(j+1)} .$$

Insert the two values of $j$. For $j=l+\tfrac12$ the numerator is $l+\tfrac32$ and the denominator is $2(l+\tfrac12)(l+\tfrac32)$. For $j=l-\tfrac12$ the numerator is $-(l-\tfrac12)$ and the denominator is $2(l-\tfrac12)(l+\tfrac12)$. Hence

$$g_{l\pm1/2}=\pm\frac{1}{2l+1}.$$

The exchange operator becomes $\mp\frac{2K}{2l+1}\,\mathbf j\cdot\mathbf S$. With $\mathbf J=\mathbf j+\mathbf S$, the first-order shifts are

$$d_\pm(J)=\mp\frac{K}{2l+1}\left[J(J+1)-j(j+1)-S(S+1)\right],\qquad j=l\pm\tfrac12 .$$

**Student:** So the two lines split in opposite directions?

**Lecturer:** They do, because $g_j$ changes sign: in the level $j=l-\tfrac12$ the spin points on average against $\mathbf j$. Neighbouring levels obey a Landé rule,

$$d_\pm(J)-d_\pm(J-1)=\mp\frac{2K}{2l+1}\,J .$$

For $K>0$ the largest $J$ has the lowest binding energy in the $j=l+\tfrac12$ line and the highest in the $j=l-\tfrac12$ line.

For the full spread, take $j\le S$. Then $J$ runs from $S-j$ to $S+j$, and

$$(S+j)(S+j+1)-(S-j)(S-j+1)=2j(2S+1).$$

Multiply by $K/(2l+1)$ and insert $2j=2l+1$ or $2j=2l-1$:

$$\boxed{W_{l+1/2}=(2S+1)K,\qquad W_{l-1/2}=\frac{2l-1}{2l+1}\,(2S+1)K .}$$

**Student:** What does the condition $j\le S$ do for you?

**Lecturer:** It sets the smallest $J$. For $j>S$ that value is $j-S$, and the difference above becomes $2S(2j+1)$. The boxed spreads then no longer apply.

## Why one spread appears in both limits

**Student:** The $j=l+\tfrac12$ line spreads over exactly the LS splitting. That looks like an accident.

**Lecturer:** It follows from counting. Suppose $l+\tfrac12\le S$. The value $J=S+l+\tfrac12$ can be formed from $j=l+\tfrac12$ and not from $j=l-\tfrac12$. The same holds for $J=S-l-\tfrac12$. Each of these two values occurs once, so spin-orbit coupling has no second state of the same $J$ to mix in. The first-order energies are then eigenvalues for every ratio $\zeta/K$:

$$E(S+l+\tfrac12)=-\frac{\zeta l}{2}-KS,\qquad E(S-l-\tfrac12)=-\frac{\zeta l}{2}+K(S+1).$$

Their difference is $(2S+1)K$ for any $\zeta$. At $\zeta=0$ the first state belongs to the high-spin term and the second to the low-spin term.

**Student:** And the values of $J$ in between?

**Lecturer:** Each occurs twice, once for each $j$, so we need a two-by-two matrix. Its exchange part has the diagonal elements $d_+(J)$ and $d_-(J)$. Call the off-diagonal element $v_J$. In the LS basis the same matrix has the eigenvalues $-KS$ and $K(S+1)$, and the determinant does not depend on the basis:

$$d_+d_--|v_J|^2=-K^2S(S+1)\quad\Rightarrow\quad |v_J|^2=d_+d_-+K^2S(S+1).$$

Spin-orbit coupling is diagonal in $j$. With

$$a_J=-\frac{\zeta l}{2}+d_+(J),\qquad b_J=\frac{\zeta(l+1)}{2}+d_-(J),$$

the energies are

$$E_J=\frac{a_J+b_J}{2}\pm\sqrt{\left(\frac{b_J-a_J}{2}\right)^2+|v_J|^2}.$$

## The weights

**Student:** You have positions. Why should the intensities be $2J+1$?

**Lecturer:** This needs further premises. The light is averaged over all directions and polarisations. Detection sums over the direction and spin of the photoelectron. The photoelectron does not interact with the ion it leaves, and the radial transition amplitudes are the same for all lines.

The dipole operator does not act on spin, so the spin sum gives both core spin states equal probability without coherence. The orbital average is unchanged by rotations. By Schur's lemma it then gives equal probability to the $2l+1$ orbital states. All $2(2l+1)$ core-shell states are thus populated equally, while the parent keeps its state $M$.

Let $P$ project onto one level $J$. Its weight is proportional to $\langle M|\,\mathrm{Tr}_{\rm core}P\,|M\rangle$. The partial trace of a rotation-invariant operator is rotation-invariant in the parent spin space, so it is a multiple of the identity there. Its full trace is $2J+1$, which gives

$$\langle M|\,\mathrm{Tr}_{\rm core}P\,|M\rangle=\frac{2J+1}{2S+1}.$$

The weights are therefore proportional to $2J+1$, whatever $M$ was and whatever mixture of the two $j$ the level contains. In the LS limit the levels of one term coincide and their weights add to $(2l+1)(2S'+1)$. The high-spin and low-spin lines then have the ratio $(S+1):S$.

## Fe 2p in α-Fe₂O₃

**Student:** Put numbers in for haematite.

**Lecturer:** We model the Fe site as a free Fe³⁺ ion with an assumed high-spin 3d⁵ configuration. Then $l=1$, $l'=2$ and $S=5/2$. We also assume $G^1=$ 5 eV, $G^3=$ 3 eV and $\zeta=$ 8 eV. The results belong to this model.

The exchange constant is $K=$ 0.924 eV. The LS splitting is $(2S+1)K=$ 5.54 eV, with weights $7:5$. In the jj limit the 2p$_{3/2}$ line spreads over the same 5.54 eV and the 2p$_{1/2}$ line over $W_{1/2}=$ 1.85 eV.

**Student:** Is the spin-orbit coupling large enough for the jj limit?

**Lecturer:** The spin-orbit gap is $3\zeta/2=$ 12.0 eV, which exceeds the exchange splitting. To see whether that suffices, we solve the matrices. For $J=3$ the shifts are $d_+=$ 0.154 eV and $d_-=$ 0.770 eV, so $|v_3|=$ 2.75 eV. For $J=2$ they are $d_+=$ 2.00 eV and $d_-=$ −1.08 eV, so $|v_2|=$ 2.30 eV. The levels $J=4$ and $J=1$ need no matrix. All energies below are in eV, measured from the $J=4$ level.

| Line | $J$ | Weight | jj limit | Both couplings |
|---|---|---|---|---|
| 2p$_{3/2}$ | 4 | 9 | 0 | 0 |
| 2p$_{3/2}$ | 3 | 7 | 2.46 | 1.89 |
| 2p$_{3/2}$ | 2 | 5 | 4.31 | 3.75 |
| 2p$_{3/2}$ | 1 | 3 | 5.54 | 5.54 |
| 2p$_{1/2}$ | 2 | 5 | 13.2 | 13.8 |
| 2p$_{1/2}$ | 3 | 7 | 15.1 | 15.7 |

**Student:** The energies with both couplings do not follow the Landé rule.

**Lecturer:** Compare the intervals within 2p$_{3/2}$. The jj limit gives 2.46, 1.85 and 1.23 eV, in the ratio $4:3:2$. With both couplings they are 1.89, 1.86 and 1.79 eV, equal to within a tenth. For these parameters the Landé ratio is lost, while the total 2p$_{3/2}$ spread remains $(2S+1)K=$ 5.54 eV, as the counting argument demands.